\section*{Silicon Surface Atom Densities and the Orientation Dependence of Linear Oxidation}

\section{The exercise}

Silicon oxidizes at different speeds on different crystal faces. Suppose that, at the same temperature and oxidant pressure, the linear oxidation-rate constant on (111) is 1.68 times that on (100). A simple explanation would be that (111) offers more atoms to the oxidant.

\begin{enumerate}
\item Calculate the number of atoms per area in the outermost plane of ideal (100) and (111) silicon. The cubic lattice parameter is $a=0.543102$ nm.
\item Derive the ratio of linear rate constants that follows if every outermost atom reacts equally fast.
\item Decide whether atom density explains the ratio 1.68. Examine whether slow gas transport could change the verdict.
\item For steam oxidation at $1000\,^\circ$C, take $B=3.0\times10^5\ \mathrm{nm^2/h}$ for the parabolic constant on both faces and $L_{100}=750$ nm/h for the linear constant on (100). Find the oxide thicknesses after 0.10 h and the rate of reaction per surface atom.
\end{enumerate}

``Ideal'' means flat, unreconstructed and cut from the perfect crystal. Only the outermost atomic plane is counted. All ratios are (111) divided by (100).

\section{Hints}

\textbf{Hint 1.} The diamond structure consists of two face-centred cubic (fcc) sublattices, displaced by $(a/4,a/4,a/4)$. Find out whether a given plane contains atoms of one sublattice or of both.

\textbf{Hint 2.} For (111), use the triangle with corners $(a,0,0)$, $(0,a,0)$ and $(0,0,a)$. An atom on its boundary belongs to it only in part.

\textbf{Hint 3.} Atoms per area equal atoms per volume times the mean distance between planes. This gives a second route to both densities.

\textbf{Hint 4.} In steady growth the same oxidant flux passes through the gas, the oxide and the interface reaction. Add the three resistances, then let the oxide thickness go to zero.

\textbf{Hint 5.} A ratio of thicknesses at equal time is not a ratio of linear rate constants once diffusion through the oxide matters.

\section{Full solution}

\subsection{Atoms on the two faces}

Place one fcc sublattice at the corners and face centres of the cube. The plane $z=0$ contains a cube face of area $a^2$. Each of its four corner atoms is shared by four such squares, and the central atom belongs to one. The second sublattice has heights $a/4$, $3a/4$ and so on, so it contributes nothing to this plane. Hence
\begin{equation}
n_{100}=\frac{4\times\frac14+1}{a^2}=\frac{2}{a^2}.
\end{equation}

For (111), the triangle of Hint 2 lies in the plane $x+y+z=a$. Its side is $\sqrt2\,a$, so its area is
\begin{equation}
S=\frac{\sqrt3}{4}(\sqrt2\,a)^2=\frac{\sqrt3}{2}a^2 .
\end{equation}
The first sublattice has atoms at the three corners and at the three edge midpoints, such as $(a/2,a/2,0)$. A corner angle is $60^\circ$, so one sixth of each corner atom belongs to the triangle. Half of each midpoint atom belongs to it. On the second sublattice $x+y+z$ equals $3a/4$ plus a multiple of $a$, so none of its atoms lie in this plane. Therefore
\begin{equation}
n_{111}=\frac{3\times\frac16+3\times\frac12}{\sqrt3a^2/2}
=\frac{2}{\sqrt3a^2/2}=\frac{4}{\sqrt3\,a^2}.
\end{equation}

The second route starts from the eight atoms in each cube, a bulk density $8/a^3$. Planes parallel to (100) are $a/4$ apart, which gives $(8/a^3)(a/4)=2/a^2$, as before.

Along [111], the distance of a plane from the origin is $(x+y+z)/\sqrt3$. The sums $0$, $3a/4$ and $a$ give alternating gaps
\begin{equation}
\frac{3a/4}{\sqrt3}=\frac{\sqrt3a}{4},\qquad
\frac{a/4}{\sqrt3}=\frac{a}{4\sqrt3}.
\end{equation}
These are 0.2352 nm and 0.0784 nm. Their sum is $a/\sqrt3$ and their mean is $d_{111}=a/(2\sqrt3)$. Thus
\begin{equation}
\frac{8}{a^3}\,\frac{a}{2\sqrt3}=\frac{4}{\sqrt3a^2}=n_{111}.
\end{equation}
The two planes separated by the small gap form a bilayer. Each has the density $n_{111}$, so the count is the same whichever of them is outermost.

With $a=0.543102\times10^{-7}$ cm, the results are
\begin{align}
n_{100}&=6.78\times10^{14}\ \mathrm{cm^{-2}},\\
n_{111}&=7.83\times10^{14}\ \mathrm{cm^{-2}},\\
\frac{n_{111}}{n_{100}}&=\frac{4/\sqrt3}{2}=\frac{2}{\sqrt3}=1.155.
\end{align}
The lattice parameter cancels from the ratio. Uniform thermal expansion changes both densities but leaves the ratio alone.

\subsection{From atom density to a rate constant}

Let $x$ be the oxide thickness and $F$ the number of oxidant molecules crossing unit area per unit time. Let $C^*$ be the oxidant concentration in oxide at equilibrium with the gas, $C_o$ the concentration just inside the outer oxide surface, and $C_i$ that at the silicon interface. With gas transport constant $h$, oxide diffusivity $D$ and interface reaction constant $k$, the fluxes are
\begin{equation}
F=h(C^*-C_o),\qquad F=\frac{D}{x}(C_o-C_i),\qquad F=kC_i .
\end{equation}
They are equal if the oxidant stored in the oxide changes slowly compared with the flow through it. The reaction is taken as first order in $C_i$. Solving each relation for its concentration difference and adding gives
\begin{equation}
C^*=(C^*-C_o)+(C_o-C_i)+C_i
=F\left(\frac1h+\frac{x}{D}+\frac1k\right).
\end{equation}

If $N$ oxidant molecules are needed to make unit volume of oxide, then $N\,dx/dt=F$. Multiplying numerator and denominator by $2D$ gives
\begin{equation}
\frac{dx}{dt}=\frac{C^*/N}{1/k+1/h+x/D}=\frac{B}{A+2x},
\end{equation}
where
\begin{equation}
B=\frac{2DC^*}{N},\qquad
A=2D\left(\frac1k+\frac1h\right).
\end{equation}
For $x\ll A/2$ the growth speed is constant and equals the linear rate constant
\begin{equation}
L=\frac BA=\frac{C^*}{N}\,\frac{1}{1/k+1/h}.
\label{eq:linear}
\end{equation}

The hypothesis of equal atoms enters through $k$. If each outermost atom contributes the same amount $\kappa$ to the reaction constant, then $k=\kappa n$. When gas transport is fast, $1/h$ can be dropped and $L=C^*\kappa n/N$. Both faces have the same $C^*$, because pressure, temperature and oxide solubility are held fixed, and the same $N$, because the oxide density is taken as equal. Hence
\begin{equation}
\left(\frac{L_{111}}{L_{100}}\right)_{\text{equal atoms}}
=\frac{n_{111}}{n_{100}}=1.155.
\end{equation}

\subsection{The verdict}

Atom density has the right direction, since (111) is predicted to oxidize faster, but the predicted difference is too small. If the reactivity per atom may differ between faces, the given ratio factorizes as
\begin{equation}
1.68=\frac{n_{111}}{n_{100}}\,
\frac{\kappa_{111}}{\kappa_{100}},
\qquad
\frac{\kappa_{111}}{\kappa_{100}}
=1.68\,\frac{\sqrt3}{2}=1.455 .
\end{equation}
Each (111) atom would have to react about 45\% faster than a (100) atom. Because factors multiply, their logarithms add, and the share due to atom density is
\begin{equation}
\frac{\ln1.1547}{\ln1.68}=0.277 .
\end{equation}
Density thus accounts for about 28\% of the logarithm of the ratio. The prediction lies 31\% below 1.68, measured relative to 1.68. No uncertainty was supplied with that value; an error of this size would be needed to save the hypothesis.

Counting both planes of the (111) bilayer, while still counting one plane on (100), gives $2\times1.155=2.309$. This overshoots, and it also compares the faces by different rules.

\subsection{Can slow gas transport close the gap?}

Let $r=k_{111}/k_{100}$ be the ratio of reaction constants, $R=L_{111}/L_{100}$ the ratio of linear constants, and $g=k_{100}/h$. From Eq.~(\ref{eq:linear}), with the same $h$ on both faces,
\begin{equation}
R=\frac{1/k_{100}+1/h}{1/k_{111}+1/h}
=\frac{1+g}{1/r+g},
\end{equation}
where the last step multiplies numerator and denominator by $k_{100}$. To find the reaction ratio behind a given $R$, clear the denominator:
\begin{align}
\frac Rr+Rg&=1+g,\\
\frac Rr&=1-(R-1)g,\\
r&=\frac{R}{1-(R-1)g}.
\end{align}
For $R>1$ and $g>0$ the denominator is below one. It is also positive, since it equals $R/r$. Therefore $r>R$: a shared gas resistance hides part of the difference between the faces.

For an illustrative resistance $g=0.01$, equal atoms give
\begin{equation}
R=\frac{1.01}{0.8660+0.01}=1.153,
\end{equation}
slightly below 1.155. To obtain $R=1.68$ one would need $r=1.68/(1-0.0068)=1.692$. In the limit $g\to\infty$ gas transport controls both faces and $R\to1$. Gas transport therefore widens the gap that has to be explained.

\subsection{Thickness and reaction rate in steam}

The given ratio sets $L_{111}=1.68\times750=1260$ nm/h. Equal atoms would give $1.1547\times750=866$ nm/h. To find the thickness for zero initial oxide, separate the growth law and integrate:
\begin{equation}
\int_0^x(A+2x')\,dx'=\int_0^tB\,dt'
\quad\Longrightarrow\quad x^2+Ax=Bt .
\end{equation}
The positive root is
\begin{equation}
x=-\frac A2+\sqrt{\frac{A^2}{4}+Bt},\qquad A=\frac BL .
\end{equation}
On (100), $A=3.0\times10^5/750=400$ nm, and after 0.10 h $Bt=3.0\times10^4\ \mathrm{nm^2}$. Thus
\begin{equation}
x_{100}=-200+\sqrt{200^2+3.0\times10^4}=64.6\ \mathrm{nm}.
\end{equation}
The same formula gives 91.1 nm on (111) with the given rate ratio, and 71.7 nm with equal atoms. The thickness ratios are 1.41 and 1.11, both smaller than the corresponding ratios of linear constants.

The two limits show why. At short times $x\simeq Lt$, and the thickness ratio tends to that of the linear constants. At long times $x\simeq\sqrt{Bt}$ on both faces, and it tends to one. At 0.10 h, $2x_{100}$ is about 129 nm beside $A=400$ nm, so diffusion already matters. Dividing the two thicknesses and calling the result a linear-rate ratio would give 1.41 instead of 1.68.

To find the reaction rate per atom, let $N_{\mathrm{ox}}$ be the number of SiO$_2$ units per oxide volume, roughly $2.2\times10^{22}\ \mathrm{cm^{-3}}$. Each unit consumes one silicon atom. At zero thickness, silicon is consumed at the rate $LN_{\mathrm{ox}}$ per area, so the rate per outermost atom is
\begin{equation}
\nu=\frac{LN_{\mathrm{ox}}}{n}.
\end{equation}
For (100), $L=7.50\times10^{-5}$ cm/h and
\begin{equation}
\nu_{100}=
\frac{(7.50\times10^{-5})(2.2\times10^{22})}
{(6.78\times10^{14})(3600)}\ \mathrm{s^{-1}}
=0.68\ \mathrm{s^{-1}}.
\end{equation}
With the given ratio, $\nu_{111}=0.98\ \mathrm{s^{-1}}$. A surface atom is consumed in roughly one second on either face, and the ratio of the two rates is the missing factor 1.455.

\subsection{What a real wafer adds}

The chosen $B$ and $L_{100}$ are rough values typical of steam near atmospheric pressure at $1000\,^\circ$C. In dry oxygen the first few tens of nanometres grow faster than the linear-parabolic law allows, so the thickness formula should not be carried over to thin dry oxides. Heating silicon from room temperature to $1000\,^\circ$C expands it by roughly 0.4\% in length. This lowers each areal density by 0.8\% and leaves their ratio unchanged.

Strain could alter the ratio if it acted on one face alone. Compressing the (111) plane by a fraction $\epsilon$ in both in-plane directions multiplies its density by $(1-\epsilon)^{-2}$. Supplying the missing factor this way requires
\begin{equation}
\epsilon=1-\frac{1}{\sqrt{1.455}}=0.171 .
\end{equation}
A 17\% compression is far outside the range of small elastic strains. This excludes a density change by elastic strain as the cause, but not an effect of strain on the reactivity of each atom.

Real wafers also have steps. Consider a (111) surface miscut by $0.5^\circ$, with steps one bilayer period high, $a/\sqrt3=0.3136$ nm. The terraces are $0.3136/\tan0.5^\circ=35.9$ nm wide. Let the steps run along close-packed atomic rows. Neighbours in the plane are $a/\sqrt2$ apart, so the rows are $(\sqrt3/2)(a/\sqrt2)=0.3326$ nm apart. If one row per terrace counts as step edge, its share of the atoms is $f=0.3326/35.9=0.93\%$.

Suppose step atoms react $q$ times as fast as terrace atoms, and let every (100) atom react as fast as a (111) terrace atom. The average reactivity is then multiplied by $(1-f)+fq$. Setting this equal to the missing factor gives
\begin{equation}
1+f(q-1)=1.455,\qquad
q=1+\frac{0.455}{0.0093}\simeq50 .
\end{equation}
If the edge share stayed at the miscut value $f$, less than one percent of the atoms would supply the missing factor by reacting about fifty times faster. This holds only for the initial, perfect terraces. Terrace atoms still account for $(1-f)/1.455\simeq68\%$ of the removals, and each removal opens a pit whose rim consists of new edge atoms. Unless the pits heal, the edge share soon exceeds $f$ by far and is set by the pits, not by the miscut. Then $q\simeq50$ would overshoot the required rate, and a much smaller $q$ would suffice. Whether steps or pits matter is not settled here. What has been rejected is equal reactivity of all outermost atoms, counted on ideal planes. The buried interface between silicon and its oxide need not have these counts, and the mechanism behind the ratio remains open.

\section{Variation 1: count cut bonds}

\textbf{Question.} Replace equal reactivity per atom by equal reactivity per bond cut at the surface. Does this explain 1.68?

\textbf{Solution.} An atom of the first sublattice has bonds along
\begin{equation}
\frac a4(1,1,1),\quad \frac a4(1,-1,-1),\quad
\frac a4(-1,1,-1),\quad \frac a4(-1,-1,1).
\end{equation}
Two have a positive $x$ component. A (100) surface atom therefore has two cut bonds, and so does an atom of the second sublattice, whose bonds are reversed. The bond density is $2n_{100}=4/a^2=1.356\times10^{15}\ \mathrm{cm^{-2}}$.

Along [111], the first bond points outward and crosses the wide gap; the other three point inward across the narrow gap. A cut through the wide gap leaves one cut bond per surface atom. A cut through the narrow gap exposes the second sublattice, with three. The ratios to (100) are
\begin{equation}
\frac{n_{111}}{2n_{100}}=\frac1{\sqrt3}=0.577,
\qquad
\frac{3n_{111}}{2n_{100}}=\sqrt3=1.732 .
\end{equation}

The second value is within about 3\% of 1.68, but it requires the surface with three cut bonds per atom. If planes are removed one at a time, the two terminations alternate, and the average depends on how long each survives. Let a share $p$ of the area, averaged over time, have the narrow-gap termination. Reproducing the given ratio would require
\begin{equation}
0.577(1-p)+1.732\,p=1.68
\quad\Longrightarrow\quad p=0.955 .
\end{equation}
But $p$ is not free. Steady removal takes equally many atoms from both kinds of plane, and by hypothesis an atom with three cut bonds reacts three times as fast as an atom with one. With the bonds counted as on ideal planes, this means
\begin{equation}
3p=1-p\quad\Longrightarrow\quad p=\frac14,\qquad
\frac34\,\frac1{\sqrt3}+\frac14\,\sqrt3=\frac{\sqrt3}{2}=0.866 .
\end{equation}
With this ideal-plane count, equal reactivity per cut bond would make (111) oxidize more slowly than (100), so in this simple form it does not explain 1.68. The count leaves out that removing an atom cuts further bonds of its neighbours, so 0.866 should not be read as a prediction for a surface that roughens. The near agreement of 1.732 with 1.68 is not evidence for it.

\section{Variation 2: a difference in activation energy}

\textbf{Question.} Attribute the missing factor to a lower reaction barrier on (111). How large is the difference, and how would the rate ratio change with temperature?

\textbf{Solution.} Write $\kappa=\kappa_0\exp(-E/k_{\mathrm B}T)$ with the same prefactor $\kappa_0$ on both faces, and let $\Delta E=E_{100}-E_{111}$. Dividing the two expressions gives $\kappa_{111}/\kappa_{100}=\exp(\Delta E/k_{\mathrm B}T)$. At $T=1273.15$ K,
\begin{equation}
\Delta E=k_{\mathrm B}T\ln1.455=0.041\ \mathrm{eV}.
\end{equation}
With $\Delta E$ fixed and gas resistance negligible, the rate ratio becomes
\begin{equation}
\frac{L_{111}}{L_{100}}
=\frac{2}{\sqrt3}\exp\left(\frac{\Delta E}{k_{\mathrm B}T}\right).
\end{equation}
It is 1.735 at $900\,^\circ$C and 1.635 at $1100\,^\circ$C. A temperature-independent difference in prefactor, again with negligible gas resistance, would instead keep it at 1.68. The barrier model changes the ratio by only about 6\% over these 200 K, so separating the two explanations requires rate ratios known to a few percent or better. A single ratio at one temperature cannot do it.
